# Spectrum and Spin Echo of a Singlet-Born Radical Pair: test program

```python
"""Spin-correlated radical pair born as a singlet: spectrum and two-pulse echo.

H = wA SAz + wB SBz + J SA.SB + (d/2)(3 SAz SBz - SA.SB)   (rotating frame)
mean = (wA+wB)/2, diff = wA-wB, a = J+d, b = J-d/2, R = sqrt(diff^2+b^2),
c = b/R, s = diff/R.
Results under test:
 (1) weak-pulse spectrum: absorption at mean+a/2+-R/2, emission at
     mean-a/2+-R/2, all of strength s^2/8;
 (2) echo of beta_x - tau - pi_x - tau: <Sy> = 0 and, for |b| << |diff|,
     <Sx> = -(1/2) sin(2 beta) sin(a tau); closed form for any coupling.
Times are in microseconds, angular frequencies in rad/microsecond.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

TWO_PI = 2 * np.pi
half_pauli = [np.array(m, complex) / 2 for m in
              ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
A = [np.kron(m, np.eye(2)) for m in half_pauli]
B = [np.kron(np.eye(2), m) for m in half_pauli]
Sx, Sy, Sz = [A[k] + B[k] for k in range(3)]
AB = sum(A[k] @ B[k] for k in range(3))
singlet = np.array([0, 1, -1, 0], complex) / np.sqrt(2)
P_S = np.outer(singlet, singlet.conj())


def hamiltonian(mean, diff, J, d):
    mean = np.asarray(mean)[..., None, None]
    diff = np.asarray(diff)[..., None, None]
    return (mean * Sz + diff * (A[2] - B[2]) / 2 + J * AB
            + d / 2 * (3 * A[2] @ B[2] - AB))


def dagger(M):
    return np.conj(np.swapaxes(M, -1, -2))


def propagator(H, t):
    E, V = np.linalg.eigh(H)
    phase = np.exp(-1j * E * np.asarray(t)[..., None])
    return (V * phase[..., None, :]) @ dagger(V)


def expect(rho, op):
    return np.einsum('...ij,ji->...', rho, op)


def echo(H, rho, beta, tau, late=0.0):
    """<Sx>, <Sy> at time tau+late after the pi pulse."""
    U = (propagator(H, tau + late) @ expm(-1j * np.pi * Sx)
         @ propagator(H, tau) @ expm(-1j * beta * Sx))
    final = U @ rho @ dagger(U)
    return expect(final, Sx).real, expect(final, Sy).real


def aged(H, rho, delay):
    U = propagator(H, delay)
    return U @ rho @ dagger(U)


def dephased_singlet(H):
    V = np.linalg.eigh(H)[1]
    p = np.abs(V.conj().T @ singlet) ** 2
    return (V * p) @ V.conj().T


def mixing(diff, J, d):
    a, b = J + d, J - d / 2
    R = np.sqrt(diff ** 2 + b ** 2)
    return a, R, b / R, diff / R


def four_lines(mean, diff, J, d):
    a, R, c, s = mixing(diff, J, d)
    freq = mean + np.array([-a - R, -a + R, a - R, a + R]) / 2
    return freq, np.array([-1, -1, 1, 1]) * s ** 2 / 8


def echo_closed(diff, J, d, beta, tau):
    a, R, c, s = mixing(diff, J, d)
    slow = np.cos(beta) + c**2 * (1 - np.cos(beta)) * (1 - np.cos(R * tau))
    fast = c * np.cos(beta) * np.sin(R * tau) * np.cos(a * tau)
    return s ** 2 * np.sin(beta) * (-np.sin(a * tau) * slow + fast)


# ---- model parameters
r_nm, J_MHz, diff_MHz, sigma_MHz = 2.5, 0.2, 30.0, 5.0
delay = 2.0
g = abs(const.physical_constants["electron g factor"][0])
muB = const.physical_constants["Bohr magneton"][0]
dip_const = const.mu_0 / (4 * np.pi) * (g * muB)**2 / const.h * 1e27 / 1e6
wperp_MHz = dip_const / r_nm ** 3
J0, diff0 = TWO_PI * J_MHz, TWO_PI * diff_MHz


def dipolar(theta_deg):
    return TWO_PI * wperp_MHz * (1 - 3 * np.cos(np.radians(theta_deg)) ** 2)


# ---- levels from the full, untruncated dipolar coupling in a large field
theta = np.radians(30.0)
n = [np.sin(theta), 0.0, np.cos(theta)]
An, Bn = sum(n[k] * A[k] for k in range(3)), sum(n[k] * B[k] for k in range(3))
field_MHz = 9500.0
H_lab = (field_MHz * Sz + diff_MHz * (A[2] - B[2]) / 2 + J_MHz * AB
         + wperp_MHz * (AB - 3 * An @ Bn))
a_, R_, _, _ = mixing(diff_MHz, J_MHz, dipolar(30.0) / TWO_PI)
levels = np.sort([field_MHz + a_ / 4, -field_MHz + a_ / 4,
                  -a_ / 4 + R_ / 2, -a_ / 4 - R_ / 2])
level_error = np.max(np.abs(np.linalg.eigvalsh(H_lab) - levels))
# neglected terms shift levels by about wperp^2/field, near 0.001 MHz
assert level_error < 5e-3

# ---- random pairs, weak and strong coupling, both signs
rng = np.random.default_rng(4)
for trial in range(40):
    mean, diff, J, d = rng.uniform(-20, 20, 4)
    beta, tau, t0 = rng.uniform(0.1, 3.0, 3)
    H = hamiltonian(mean, diff, J, d)
    a, R, c, s = mixing(diff, J, d)
    rho = dephased_singlet(H)
    # dephased state = average of the evolving singlet over one S-T0 period
    times = np.arange(16) * TWO_PI / R / 16
    assert np.allclose(aged(H, P_S, times).mean(axis=0), rho, atol=1e-9)
    # response to a weak pulse against the sum of four lines
    t = np.linspace(0, 3, 60)
    kick = -1j * (Sx @ rho - rho @ Sx)
    fid = expect(aged(H, kick, t), Sx + 1j * Sy)
    freq, strength = four_lines(mean, diff, J, d)
    model = 2j * np.exp(1j * np.outer(t, freq)) @ strength
    assert np.allclose(fid, model, atol=1e-9)
    # closed echo formula, and phases of singlet and thermal echoes
    x, y = echo(H, rho, beta, tau)
    assert abs(x - echo_closed(diff, J, d, beta, tau)) < 1e-9
    x_s, y_s = echo(H, aged(H, P_S, t0), beta, tau)
    x_th, y_th = echo(H, -Sz, beta, tau)
    assert max(abs(y), abs(y_s), abs(x_th)) < 1e-9
    # equally populated triplet precursor
    x_t, _ = echo(H, aged(H, (np.eye(4) - P_S) / 3, t0), beta, tau)
    assert abs(x_t + x_s / 3) < 1e-9
    # no flip-flop term (b = 0): product-operator results
    H = hamiltonian(mean, diff, d / 2, d)
    x, _ = echo(H, aged(H, P_S, t0), beta, tau)
    law = -np.sin(2*beta) * np.sin(1.5*d*tau) * (1 - np.cos(diff*t0)) / 2
    assert abs(x - law) < 1e-9
    _, y = echo(H, -Sz, beta, tau)
    assert abs(y + 2 * np.sin(beta) * np.cos(1.5 * d * tau)) < 1e-9
    assert abs(echo(H, P_S, beta, tau)[0]) < 1e-9

# ---- single pair at 90 degrees: error of the weak-coupling law
d90, beta45 = dipolar(90.0), np.pi / 4
taus = np.linspace(0, 2, 4001)


def weak_law_error(diff):
    H = hamiltonian(0.3, diff, J0, d90)
    x, _ = echo(H, dephased_singlet(H), beta45, taus)
    return np.max(np.abs(x + np.sin((J0 + d90) * taus) / 2))


err1, err4 = weak_law_error(diff0), weak_law_error(4 * diff0)
assert 3.4 < err1 / err4 < 4.7      # first order in b/diff

# ---- the signal is an echo: a spread of mean frequency kills it off-centre
u = np.linspace(-5, 5, 401)
weights = np.exp(-u ** 2 / 2)
weights /= weights.sum()
sigma = TWO_PI * sigma_MHz
tau_max = np.pi / 2 / (J0 + d90)
H_one = hamiltonian(0.3, diff0, J0, d90)
H_mean = hamiltonian(sigma * u, diff0, J0, d90)
centre = echo(H_mean, dephased_singlet(H_one), beta45, tau_max)
off = echo(H_mean, dephased_singlet(H_one), beta45, tau_max, late=0.2)
centre_x = weights @ centre[0]
off_size = np.hypot(weights @ off[0], weights @ off[1])
assert abs(centre_x) > 0.4 and off_size < 1e-4

# ---- ensemble with a spread of diff, starting from a true singlet
diffs = diff0 + sigma * u


def ensemble_echo(tau, d, beta=beta45):
    H = hamiltonian(0.3, diffs, J0, d)
    return weights @ echo(H, aged(H, P_S, delay), beta, tau)[0]


def ensemble_amplitude(d, beta):
    _, _, c, s = mixing(diffs, J0, d)
    inner = np.cos(beta) + c ** 2 * (1 - np.cos(beta))
    return np.sin(beta) * (weights @ (s ** 2 * inner))


for d in (d90, dipolar(0.0)):
    for beta in (beta45, np.pi / 2, 2.0):
        for tau in (0.3, 0.47, 0.8):
            predicted = -ensemble_amplitude(d, beta) * np.sin((J0 + d) * tau)
            # tolerance covers the cut-off Gaussian tails
            assert abs(ensemble_echo(tau, d, beta) - predicted) < 5e-5


def measured_a(d):
    """Signed a/2pi in MHz read from the simulated ensemble echo."""
    grid = np.linspace(0.25, 0.75, 51)
    y = [ensemble_echo(t, d) for t in grid]
    zeros = [brentq(ensemble_echo, grid[i], grid[i + 1], args=(d,))
             for i in range(50) if y[i] * y[i + 1] < 0]
    size = (len(zeros) - 1) / (2 * (zeros[-1] - zeros[0]))
    return -np.sign(ensemble_echo(0.25 / size, d)) * size


a90, a0 = measured_a(d90), measured_a(dipolar(0.0))
wperp_found, J_found = (a90 - a0) / 3, (2 * a90 + a0) / 3
r_found = (dip_const / wperp_found) ** (1 / 3)
assert abs(r_found - r_nm) < 1e-3 and abs(J_found - J_MHz) < 5e-3

# ---- printed example (frequencies are angular frequencies over 2 pi)
print(f"distance r = {r_nm} nm, J/2pi = {J_MHz} MHz")
print(f"mean diff/2pi = {diff_MHz} MHz, spread = {sigma_MHz} MHz")
print(f"dipolar constant = {dip_const:.3f} MHz nm^3")
print(f"w_perp/2pi = {wperp_MHz:.4f} MHz")
print(f"largest level error of truncation = {level_error:.5f} MHz")
print(f"  (at theta = 30 deg, field frequency {field_MHz:.0f} MHz)")
for angle in (90.0, 0.0):
    d = dipolar(angle)
    a, R, c, s = mixing(diff0, J0, d)
    print(f"theta = {angle:.0f} deg: d/2pi = {d/TWO_PI:.4f} MHz")
    print(f"  a/2pi = {a/TWO_PI:.4f}, b/2pi = {c*R/TWO_PI:.4f} MHz")
    print(f"  R/2pi = {R/TWO_PI:.4f} MHz, c = {c:.5f}, s^2 = {s*s:.5f}")
    print(f"  populations p2 = {(1-c)/2:.5f}, p3 = {(1+c)/2:.5f}")
    freq, strength = four_lines(0.0, diff0, J0, d)
    for k in np.argsort(freq):
        kind = "absorption" if strength[k] > 0 else "emission"
        print(f"  line {freq[k]/TWO_PI:+.4f} MHz, "
              f"strength {strength[k]:+.5f}, {kind}")
print("single pair, 90 deg, beta = 45 deg: tau (us), <Sx>, weak law, <Sy>")
for tau in (0.05, tau_max, 0.10, 0.20, 0.30):
    x, y = echo(H_one, dephased_singlet(H_one), beta45, tau)
    print(f"  {tau:.4f}  {x:+.4f}  {-np.sin((J0+d90)*tau)/2:+.4f}"
          f"  {abs(y):.4f}")
print(f"largest weak-law error, diff/2pi = 30 MHz: {err1:.4f}")
print(f"largest weak-law error, diff/2pi = 120 MHz: {err4:.4f}")
print(f"echo centre with spread of mean frequency: {centre_x:+.4f}")
print(f"signal size 0.2 us after echo centre: {off_size:.1e}")
print(f"ensemble, singlet aged {delay} us, 90 deg:")
print(f"  amplitude, beta = 45 deg: {ensemble_amplitude(d90, beta45):.5f}")
print(f"  amplitude, beta = 90 deg: {ensemble_amplitude(d90, np.pi/2):.5f}")
print(f"  <Sx> at tau = 0.3 us, beta = 45 deg: {ensemble_echo(0.3, d90):+.5f}")
print(f"a/2pi read from echo: 90 deg {a90:+.4f}, 0 deg {a0:+.4f} MHz")
print(f"recovered w_perp/2pi = {wperp_found:.4f} MHz")
print(f"recovered J/2pi = {J_found:.4f} MHz")
print(f"recovered distance = {r_found:.4f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
distance r = 2.5 nm, J/2pi = 0.2 MHz
mean diff/2pi = 30.0 MHz, spread = 5.0 MHz
dipolar constant = 52.041 MHz nm^3
w_perp/2pi = 3.3306 MHz
largest level error of truncation = 0.00027 MHz
  (at theta = 30 deg, field frequency 9500 MHz)
theta = 90 deg: d/2pi = 3.3306 MHz
  a/2pi = 3.5306, b/2pi = -1.4653 MHz
  R/2pi = 30.0358 MHz, c = -0.04879, s^2 = 0.99762
  populations p2 = 0.52439, p3 = 0.47561
  line -16.7832 MHz, strength -0.12470, emission
  line -13.2526 MHz, strength +0.12470, absorption
  line +13.2526 MHz, strength -0.12470, emission
  line +16.7832 MHz, strength +0.12470, absorption
theta = 0 deg: d/2pi = -6.6613 MHz
  a/2pi = -6.4613, b/2pi = 3.5306 MHz
  R/2pi = 30.2070 MHz, c = 0.11688, s^2 = 0.98634
  populations p2 = 0.44156, p3 = 0.55844
  line -18.3341 MHz, strength +0.12329, absorption
  line -11.8729 MHz, strength -0.12329, emission
  line +11.8729 MHz, strength +0.12329, absorption
  line +18.3341 MHz, strength -0.12329, emission
single pair, 90 deg, beta = 45 deg: tau (us), <Sx>, weak law, <Sy>
  0.0500  -0.4474  -0.4477  0.0000
  0.0708  -0.4990  -0.5000  0.0000
  0.1000  -0.3975  -0.3988  0.0000
  0.2000  +0.4803  +0.4811  0.0000
  0.3000  -0.1828  -0.1817  0.0000
largest weak-law error, diff/2pi = 30 MHz: 0.0243
largest weak-law error, diff/2pi = 120 MHz: 0.0061
echo centre with spread of mean frequency: -0.4990
signal size 0.2 us after echo centre: 6.2e-08
ensemble, singlet aged 2.0 us, 90 deg:
  amplitude, beta = 45 deg: 0.49923
  amplitude, beta = 90 deg: 0.00260
  <Sx> at tau = 0.3 us, beta = 45 deg: -0.18141
a/2pi read from echo: 90 deg +3.5306, 0 deg -6.4613 MHz
recovered w_perp/2pi = 3.3306 MHz
recovered J/2pi = 0.2000 MHz
recovered distance = 2.5000 nm
ALL CHECKS PASSED
```
